# PAW Pair Densities and Their Longitudinal Long-Wavelength Limit: test program

```python
# Result under test (Hartree atomic units, one dimension):
#   A_cv = <u_c|d/dk u_v> = <s_c|S|d/dk s_v> + i <s_c|p_i> Q_ij <p_j|(x-R) s_v>
#                           - i <s_c|p_i> D_ij <p_j|s_v>
# is the q -> 0 limit of the PAW pair density <u_c(k)|u_v(k+q)>/q.
#   u, s   : all-electron and pseudo cell-periodic functions
#   p_i    : projectors; S = 1 + |p_i> Q_ij <p_j| : overlap operator
#   Q, D   : differences (all-electron minus pseudo partial waves) of the
#            overlap and of the dipole integrals about the atom at R
# Reference: a separate all-electron plane-wave calculation, where
#   A_cv = <u_c| -i d/dx + k |u_v> / (e_v - e_c) for a local potential.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, block_diag
from scipy import constants

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = constants.physical_constants["Bohr radius"][0] * 1e10

CELL = 6.0                      # lattice constant, bohr
AREA = 30.0                     # cross-section per chain, bohr^2
SITES = [1.3, 4.2]              # atom positions, bohr
DEPTHS = [3.0, 2.0]             # depths of the Gaussian wells, hartree
WIDTH = 0.2                     # standard deviation of the wells, bohr
RC = 1.4                        # augmentation radius, bohr
NMAX = 50
NBANDS = 12
NOCC = 2
G = 2 * np.pi / CELL * np.arange(-NMAX, NMAX + 1)

t, wt = np.polynomial.legendre.leggauss(100)
half = 0.5 * RC * (t + 1)
X = np.concatenate([-half[::-1], half])
W = np.concatenate([0.5 * RC * wt[::-1], 0.5 * RC * wt])


def partial_wave(depth, energy, parity):
    """Solution of the all-electron equation in the sphere, with edge data."""
    def rhs(x, y):
        v = -depth * np.exp(-x * x / (2 * WIDTH**2))
        return [y[1], 2 * (v - energy) * y[0]]
    sol = solve_ivp(rhs, (0.0, RC), [1.0 - parity, float(parity)],
                    t_eval=np.append(half, RC), method="DOP853",
                    rtol=1e-11, atol=1e-13, max_step=0.05)
    val = sol.y[0][:-1]
    full = np.concatenate([(-1)**parity * val[::-1], val])
    return full, sol.y[0][-1], sol.y[1][-1]


def make_atom(site, depth, refs):
    n = len(refs)
    phi, pseudo, pseudo2, energies = [], [], [], []
    for parity in (0, 1):
        pw = parity + 2 * np.arange(n)
        low1, low2 = np.maximum(pw - 1, 0), np.maximum(pw - 2, 0)
        edge = np.array([RC**pw, pw * RC**low1, pw * (pw - 1) * RC**low2])
        for e in refs:
            wave, f, slope = partial_wave(depth, e, parity)
            coef = np.linalg.solve(edge[:n], np.array([f, slope, -2*e*f])[:n])
            phi.append(wave)
            pseudo.append((X[:, None]**pw) @ coef)
            pseudo2.append((pw * (pw - 1) * X[:, None]**low2) @ coef)
            energies.append(e)
    phi, pseudo, pseudo2 = map(np.array, (phi, pseudo, pseudo2))
    gram = (pseudo * W) @ pseudo.T
    full = (phi * W) @ phi.T
    ham = full * np.array(energies)[None, :] + 0.5 * (pseudo * W) @ pseudo2.T
    # Hermitian only if the surface terms of both wave sets cancel
    assert np.abs(ham - ham.T).max() < 1e-6
    return dict(R=site, phi=phi, pseudo=pseudo,
                proj=np.linalg.solve(gram, pseudo), Q=full - gram,
                D=(phi * W * X) @ phi.T - (pseudo * W * X) @ pseudo.T,
                H=0.5 * (ham + ham.T))


def paw_solve(atoms, k):
    """PAW eigenproblem and the k-derivatives of its operators."""
    K = k + G
    P, Y = [], []
    for at in atoms:
        phase = np.exp(-1j * G * at["R"])[:, None] / np.sqrt(CELL)
        wave = np.exp(-1j * np.outer(K, X)) * W
        P.append(phase * (wave @ at["proj"].T))
        Y.append(phase * ((wave * X) @ at["proj"].T))
    P, Y = np.hstack(P), np.hstack(Y)
    Hs, Q, D = (block_diag(*[at[c] for at in atoms]) for c in "HQD")
    H = np.diag(K**2 / 2) + P @ Hs @ P.conj().T
    S = np.eye(len(G)) + P @ Q @ P.conj().T
    half_h = -1j * Y @ Hs @ P.conj().T
    half_s = -1j * Y @ Q @ P.conj().T
    e, U = eigh(0.5 * (H + H.conj().T), 0.5 * (S + S.conj().T))
    U = U[:, :NBANDS]
    return dict(e=e[:NBANDS], U=U, H=H, S=S, Q=Q, D=D,
                dH=np.diag(K) + half_h + half_h.conj().T,
                dS=half_s + half_s.conj().T,
                C=P.conj().T @ U, CY=Y.conj().T @ U)


def connection_terms(s):
    """Three terms of A_cv; rows: empty bands, columns: filled bands."""
    Uc, Uv = s["U"][:, NOCC:], s["U"][:, :NOCC]
    ec, ev = s["e"][NOCC:, None], s["e"][None, :NOCC]
    Cc = s["C"][:, NOCC:].conj().T
    wave = (Uc.conj().T @ s["dH"] @ Uv
            - ev * (Uc.conj().T @ s["dS"] @ Uv)) / (ev - ec)
    return (wave, 1j * Cc @ s["Q"] @ s["CY"][:, :NOCC],
            -1j * Cc @ s["D"] @ s["C"][:, :NOCC])


def pair_density(atoms, s, sq, q):
    """Smooth part and full PAW value of <u_c(k)|u_v(k+q)>."""
    ph = W * np.exp(-1j * q * X)
    Qq = block_diag(*[(a["phi"] * ph) @ a["phi"].T
                      - (a["pseudo"] * ph) @ a["pseudo"].T for a in atoms])
    smooth = s["U"][:, NOCC:].conj().T @ sq["U"][:, :NOCC]
    return smooth, smooth + s["C"][:, NOCC:].conj().T @ Qq @ sq["C"][:, :NOCC]


diff = G[:, None] - G[None, :]
V_AE = sum(-d * WIDTH * np.sqrt(2 * np.pi) / CELL
           * np.exp(-(diff * WIDTH)**2 / 2 - 1j * diff * r)
           for d, r in zip(DEPTHS, SITES))


def ae_solve(k):
    e, U = eigh(np.diag((k + G)**2 / 2) + V_AE)
    e, U = e[:NBANDS], U[:, :NBANDS]
    mom = U[:, NOCC:].conj().T @ ((k + G)[:, None] * U[:, :NOCC])
    return e, U, mom / (e[None, :NOCC] - e[NOCC:, None])


def mesh(nk):
    return 2 * np.pi / CELL * ((np.arange(nk) + 0.5) / nk - 0.5)


def ae_polarizability(nk):
    total = 0.0
    for k in mesh(nk):
        e, _, A = ae_solve(k)
        total += 4 * np.sum(np.abs(A)**2 / (e[NOCC:, None] - e[None, :NOCC]))
    return total / nk


k0 = 0.2
e_ae, U_ae, A_ae = ae_solve(k0)
ref_A = np.abs(A_ae[:2])
REFS = {2: [-0.5, 0.8], 3: [-0.7, 0.2, 1.3]}
err_A, err_e = {}, {}
for n, refs in REFS.items():
    atoms = [make_atom(r, d, refs) for r, d in zip(SITES, DEPTHS)]
    s = paw_solve(atoms, k0)
    terms = connection_terms(s)
    A = sum(terms)
    err_A[n] = np.abs(np.abs(A[:2]) - ref_A).max() / ref_A.max()
    err_e[n] = np.abs(s["e"][:4] - e_ae[:4]).max()
# from here on: the set with three partial waves per parity
err_wave_only = np.abs(np.abs(terms[0][:2]) - ref_A).max() / ref_A.max()
assert err_e[3] < 2e-3 and err_A[3] < 1e-2
assert err_A[3] < err_A[2]
assert err_A[3] < 0.5 * err_wave_only

# derivative equation solved directly, against the sum-over-states element
v = 1
Su = s["S"] @ s["U"][:, v]
M = np.block([[s["H"] - s["e"][v] * s["S"], Su[:, None]],
              [Su.conj()[None, :], np.zeros((1, 1))]])
rhs = np.append(-(s["dH"] - s["e"][v] * s["dS"]) @ s["U"][:, v], 0)
sol = np.linalg.solve(M, rhs)
direct = s["U"][:, NOCC:].conj().T @ s["S"] @ sol[:-1]
assert np.abs(direct - terms[0][:, v]).max() < 1e-6
velocity = -sol[-1].real
h = 1e-3
velocity_fd = (paw_solve(atoms, k0 + h)["e"][v]
               - paw_solve(atoms, k0 - h)["e"][v]) / (2 * h)
assert abs(velocity - velocity_fd) < 1e-4

# limit of the pair density
smooth0, full0 = pair_density(atoms, s, s, 0.0)
assert np.abs(full0).max() < 1e-8
assert np.abs(smooth0[:2]).max() > 1e-3
ratios = {}
for q in (0.1, 0.01, 0.001):
    ratios[q] = sum(np.abs(pair_density(atoms, s, paw_solve(atoms, k0 + p),
                                        p)[1]) for p in (q, -q)) / (2 * q)
assert np.abs(ratios[0.001][:2] - np.abs(A[:2])).max() < 1e-3 * ref_A.max()

# finite q against the all-electron pair density
qf = 0.2
smooth_f, full_f = pair_density(atoms, s, paw_solve(atoms, k0 + qf), qf)
ae_f = np.abs(U_ae[:, NOCC:].conj().T @ ae_solve(k0 + qf)[1][:, :NOCC])
err_f = np.abs(np.abs(full_f[:2]) - ae_f[:2]).max()
err_f_smooth = np.abs(np.abs(smooth_f[:2]) - ae_f[:2]).max()
assert err_f < 1e-2 and err_f < 0.5 * err_f_smooth

# polarizability per cell: derivative formula, small-q response, all-electron
NK, qs = 24, 0.005
alpha = alpha_q = 0.0
for k in mesh(NK):
    sk, sq = paw_solve(atoms, k), paw_solve(atoms, k + qs)
    gap = sk["e"][NOCC:, None] - sk["e"][None, :NOCC]
    gap_q = sk["e"][NOCC:, None] - sq["e"][None, :NOCC]
    alpha += 4 * np.sum(np.abs(sum(connection_terms(sk)))**2 / gap) / NK
    dens = pair_density(atoms, sk, sq, qs)[1]
    alpha_q += 4 * np.sum(np.abs(dens)**2 / gap_q) / qs**2 / NK
alpha_ae = ae_polarizability(NK)
assert abs(alpha_ae / ae_polarizability(2 * NK) - 1) < 2e-3
assert abs(alpha_q / alpha - 1) < 3e-3
assert abs(alpha / alpha_ae - 1) < 1e-2

print(f"lattice constant {CELL} bohr, atoms at {SITES} bohr")
print(f"well depths {DEPTHS} hartree, width {WIDTH} bohr")
print(f"augmentation radius {RC} bohr, plane waves {len(G)}")
print(f"reference energies, 2 per parity: {REFS[2]} hartree")
print(f"reference energies, 3 per parity: {REFS[3]} hartree")
print(f"k = {k0} 1/bohr; filled bands 1-{NOCC}, bands kept {NBANDS}")
print(f"Q, atom 1, lowest even wave (phi(0)=1): {atoms[0]['Q'][0, 0]:.4f} bohr")
print(f"D, atom 1, lowest even-odd (phi_odd'(0)=1): "
      f"{atoms[0]['D'][0, 3]:.4f} bohr^3")
for b in range(4):
    print(f"band {b+1} energy: PAW {s['e'][b]:.6f}, "
          f"all-electron {e_ae[b]:.6f} hartree")
for c in range(2):
    for b in range(2):
        print(f"|A| bands {b+1}->{c+3}: PAW {abs(A[c, b]):.5f}, "
              f"all-electron {ref_A[c, b]:.5f} bohr")
for n in REFS:
    print(f"{n} waves per parity: largest energy error {err_e[n]:.1e} hartree")
    print(f"{n} waves per parity: largest |A| error / largest |A| "
          f"{err_A[n]:.1e}")
print(f"same |A| error with the first term only: {err_wave_only:.1e}")
unit = A[0, 1].conj() / abs(A[0, 1])
for name, term in zip(("wave derivative", "Q (x-R)", "dipole D"), terms):
    print(f"2->3, part of |A| from {name} term: "
          f"{(unit * term[0, 1]).real:.5f} bohr")
print(f"2->3 energy: {s['e'][2]-s['e'][1]:.5f} hartree = "
      f"{(s['e'][2]-s['e'][1])*HARTREE_EV:.3f} eV")
print(f"2->3 |A|: {abs(A[0, 1]):.5f} bohr = "
      f"{abs(A[0, 1])*BOHR_ANG:.4f} angstrom")
print(f"band 2 slope: {velocity:.6f}, by differences {velocity_fd:.6f} "
      "hartree bohr")
print(f"q=0, 2->3: smooth part {abs(smooth0[0, 1]):.5f}, "
      f"full {abs(full0[0, 1]):.1e}")
for q, r in ratios.items():
    print(f"2->3 pair density / q, mean of +-q, q={q} 1/bohr: "
          f"{r[0, 1]:.5f} bohr")
print(f"q={qf} 1/bohr, 2->3: smooth {abs(smooth_f[0, 1]):.5f}, "
      f"PAW {abs(full_f[0, 1]):.5f}, all-electron {ae_f[0, 1]:.5f}")
print(f"q={qf}: largest error smooth {err_f_smooth:.1e}, PAW {err_f:.1e}")
print(f"polarizability per cell, {NK} k points: PAW {alpha:.4f} bohr^3")
print(f"polarizability from q={qs} 1/bohr: {alpha_q:.4f} bohr^3")
print(f"polarizability, all-electron: {alpha_ae:.4f} bohr^3")
print(f"cross-section per chain: {AREA} bohr^2")
print(f"head of dielectric matrix: PAW {1+4*np.pi*alpha/(CELL*AREA):.4f}, "
      f"all-electron {1+4*np.pi*alpha_ae/(CELL*AREA):.4f}")
print("OK")
```

Output:

```
lattice constant 6.0 bohr, atoms at [1.3, 4.2] bohr
well depths [3.0, 2.0] hartree, width 0.2 bohr
augmentation radius 1.4 bohr, plane waves 101
reference energies, 2 per parity: [-0.5, 0.8] hartree
reference energies, 3 per parity: [-0.7, 0.2, 1.3] hartree
k = 0.2 1/bohr; filled bands 1-2, bands kept 12
Q, atom 1, lowest even wave (phi(0)=1): 0.5559 bohr
D, atom 1, lowest even-odd (phi_odd'(0)=1): 0.0633 bohr^3
band 1 energy: PAW -0.708671, all-electron -0.708671 hartree
band 2 energy: PAW -0.304258, all-electron -0.304262 hartree
band 3 energy: PAW 0.575337, all-electron 0.575336 hartree
band 4 energy: PAW 1.385669, all-electron 1.385669 hartree
|A| bands 1->3: PAW 0.39416, all-electron 0.39416 bohr
|A| bands 2->3: PAW 0.89261, all-electron 0.89262 bohr
|A| bands 1->4: PAW 0.17277, all-electron 0.17277 bohr
|A| bands 2->4: PAW 0.08621, all-electron 0.08620 bohr
2 waves per parity: largest energy error 5.9e-03 hartree
2 waves per parity: largest |A| error / largest |A| 5.6e-03
3 waves per parity: largest energy error 3.5e-06 hartree
3 waves per parity: largest |A| error / largest |A| 9.2e-06
same |A| error with the first term only: 2.2e-02
2->3, part of |A| from wave derivative term: 0.87746 bohr
2->3, part of |A| from Q (x-R) term: -0.02036 bohr
2->3, part of |A| from dipole D term: 0.03551 bohr
2->3 energy: 0.87959 hartree = 23.935 eV
2->3 |A|: 0.89261 bohr = 0.4724 angstrom
band 2 slope: -0.169592, by differences -0.169591 hartree bohr
q=0, 2->3: smooth part 0.09024, full 2.4e-16
2->3 pair density / q, mean of +-q, q=0.1 1/bohr: 0.88400 bohr
2->3 pair density / q, mean of +-q, q=0.01 1/bohr: 0.89253 bohr
2->3 pair density / q, mean of +-q, q=0.001 1/bohr: 0.89261 bohr
q=0.2 1/bohr, 2->3: smooth 0.20247, PAW 0.13245, all-electron 0.13245
q=0.2: largest error smooth 2.2e-01, PAW 1.2e-06
polarizability per cell, 24 k points: PAW 3.6388 bohr^3
polarizability from q=0.005 1/bohr: 3.6387 bohr^3
polarizability, all-electron: 3.6390 bohr^3
cross-section per chain: 30.0 bohr^2
head of dielectric matrix: PAW 1.2540, all-electron 1.2541
OK
```
